# Static Lattice Permittivity from Born Charges and Zone-Centre Phonons: verification in Python

```python
"""Lattice part of the static permittivity of an insulator.

Result under test:
  eps0_ab = epsinf_ab + sum_m q_ma q_mb / (eps_vac * volume * w_m^2)
w_m : optical zone-centre angular frequencies at zero macroscopic field
q_m : mode charge = sum over ions of Born charge * eigenvector / sqrt(mass)
epsinf : permittivity with ions clamped; eps0 : with ions relaxed.
Internal units: angstrom, eV, elementary charge e, atomic mass unit u.
Part 1 tests the result on an anharmonic core-shell crystal.
Part 2 treats rutile TiO2 along c with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

COULOMB = const.e / (const.epsilon_0 * 1e-10)      # 1/eps_vac in eV*A/e^2
TO_CM = np.sqrt(const.e * 1e20 / const.atomic_mass) / (200*np.pi*const.c)

# ---------------- Part 1: crystal with explicit electronic shells -----------
# Particles 0,1,2 are ion cores; 3,4,5 are their electronic shells.
charges = np.array([6.0, 1.0, 1.0, -2.0, -3.0, -3.0])
masses = np.array([48.0, 16.0, 16.0])
cell_volume = 60.0
rows, stiffness, cubic = [], [], []


def add_spring(p, q, axis, k_long, k_trans, k_cubic):
    """Spring between particles p and q, stiffer along the given axis."""
    axis = np.array(axis, float)
    axis /= np.linalg.norm(axis)
    terms = [(axis, k_long - k_trans, k_cubic)]
    terms += [(unit, k_trans, 0.0) for unit in np.eye(3)]
    for direction, k2, k3 in terms:
        row = np.zeros(18)
        row[3*p:3*p+3] = direction
        row[3*q:3*q+3] = -direction
        rows.append(row)
        stiffness.append(k2)
        cubic.append(k3)


for atom, k_shell in enumerate((60.0, 30.0, 25.0)):
    add_spring(atom, atom + 3, (1, 0, 0), k_shell, k_shell, 0.0)
add_spring(3, 4, (1.0, 0.3, 0.2), 14.0, 3.0, -20.0)
add_spring(3, 5, (-0.4, 1.0, 0.5), 10.0, 2.0, -20.0)
add_spring(4, 5, (0.2, -0.5, 1.0), 5.0, 1.0, -20.0)
rows, stiffness, cubic = map(np.array, (rows, stiffness, cubic))
charge_matrix = np.kron(charges[:, None], np.eye(3))    # 18 x 3


def gradient(x):
    stretch = rows @ x
    return rows.T @ (stiffness*stretch + cubic*stretch**2)


def hessian(x):
    return rows.T @ ((stiffness + 2*cubic*(rows @ x))[:, None] * rows)


def relax(free, start, field):
    """Newton minimization of energy minus dipole*field over free coords."""
    x = start.copy()
    for _ in range(12):
        g = (gradient(x) - charge_matrix @ field)[free]
        x[free] -= np.linalg.solve(hessian(x)[np.ix_(free, free)], g)
    residual = (gradient(x) - charge_matrix @ field)[free]
    assert np.max(np.abs(residual)) < 1e-11
    return x


shells = np.arange(9, 18)
all_but_first_core = np.arange(3, 18)        # pins the uniform translation
zero_x, zero_field = np.zeros(18), np.zeros(3)
step = 1e-4                                  # V/A for fields, A for ions
eps_inf, eps_direct = np.eye(3), np.eye(3)
born_force = np.zeros((9, 3))
for b in range(3):
    field = step*np.eye(3)[b]
    plus, minus = relax(shells, zero_x, field), relax(shells, zero_x, -field)
    slope = charge_matrix.T @ (plus - minus) / (2*step)
    eps_inf[:, b] += COULOMB/cell_volume*slope
    force_plus = (charge_matrix @ field - gradient(plus))[:9]
    force_minus = (-charge_matrix @ field - gradient(minus))[:9]
    born_force[:, b] = (force_plus - force_minus)/(2*step)
    plus = relax(all_but_first_core, zero_x, field)
    minus = relax(all_but_first_core, zero_x, -field)
    slope = charge_matrix.T @ (plus - minus) / (2*step)
    eps_direct[:, b] += COULOMB/cell_volume*slope

born = np.zeros((9, 3))
force_constants = np.zeros((9, 9))
for j in range(9):
    shift = np.zeros(18)
    shift[j] = step
    plus = relax(shells, shift, zero_field)
    minus = relax(shells, -shift, zero_field)
    born[j] = charge_matrix.T @ (plus - minus)/(2*step)
    force_constants[:, j] = (gradient(plus) - gradient(minus))[:9]/(2*step)

# Finite-difference remainders scale as step^2 times anharmonic terms.
assert np.allclose(born, born_force, atol=1e-5)
assert np.allclose(born.reshape(3, 3, 3).sum(axis=0), 0, atol=1e-5)


def modes(k_matrix, ion_masses):
    root = np.sqrt(np.repeat(ion_masses, 3))
    dyn = k_matrix/np.outer(root, root)
    w2, vectors = np.linalg.eigh((dyn + dyn.T)/2)
    return w2, (born/root[:, None]).T @ vectors


def mode_sum(w2, q):
    return COULOMB/cell_volume*(q[:, 3:]/w2[3:]) @ q[:, 3:].T


w2, mode_q = modes(force_constants, masses)
assert np.max(np.abs(w2[:3])) < 1e-5*w2[-1] and w2[3] > 1e-3*w2[-1]
assert np.max(np.abs(mode_q[:, :3])) < 1e-4
lattice = mode_sum(w2, mode_q)
assert np.allclose(eps_inf + lattice, eps_direct, rtol=1e-5, atol=1e-4)

new_masses = np.array([90.0, 16.0, 24.0])
w2_new, q_new = modes(force_constants, new_masses)
lattice_new = mode_sum(w2_new, q_new)
assert np.allclose(lattice_new, lattice, rtol=1e-5, atol=1e-4)
assert abs(w2_new[3]/w2[3] - 1) > 0.01

# Longitudinal modes: add the depolarizing energy, then relax the shells.
normal = np.array([1.0, 2.0, 2.0])/3
dipole_n = charge_matrix @ normal
h_long = hessian(zero_x) + COULOMB/cell_volume*np.outer(dipole_n, dipole_n)
k_long = h_long[:9, :9] - h_long[:9, 9:] @ np.linalg.solve(
    h_long[9:, 9:], h_long[9:, :9])
w2_long, q_long = modes(k_long, masses)
inf_n = normal @ eps_inf @ normal
static_n = normal @ eps_direct @ normal
product_ratio = np.prod(w2_long[3:]/w2[3:])
assert abs(product_ratio/(static_n/inf_n) - 1) < 1e-4
inverse_long = 1/inf_n - COULOMB/cell_volume*np.sum(
    (normal @ q_long[:, 3:])**2/w2_long[3:])/inf_n**2
assert abs(inverse_long*static_n - 1) < 1e-4

# ---------------- Part 2: rutile TiO2 along the c axis ----------------------
a_len, c_len, u_oxygen = 4.59, 2.96, 0.305       # A, A, fraction (rough)
mass_ti, mass_o = 47.867, 15.999
born_ti, eps_inf_c, freq_to = 7.5, 8.0, 170.0    # rough typical values
volume = a_len**2*c_len
u = u_oxygen
sites = np.array([[0, 0, 0], [.5, .5, .5], [u, u, 0], [1-u, 1-u, 0],
                  [.5+u, .5-u, .5], [.5-u, .5+u, .5]])
ion_mass = np.array([mass_ti]*2 + [mass_o]*4)
ion_charge = born_ti*np.array([1, 1, -.5, -.5, -.5, -.5])
network = np.zeros((18, 18))
for i in range(6):
    for j in range(i+1, 6):
        for image in np.ndindex(5, 5, 5):
            delta = sites[j] - sites[i] + np.array(image) - 2
            delta = delta*np.array([a_len, a_len, c_len])
            dist = np.linalg.norm(delta)
            if dist > 3.1:
                continue
            k_bond = (10.0 if i < 2 <= j else 4.0)*np.exp(1.95 - dist)
            unit = delta/dist
            block = k_bond*(0.9*np.outer(unit, unit) + 0.1*np.eye(3))
            si, sj = slice(3*i, 3*i+3), slice(3*j, 3*j+3)
            network[si, si] += block
            network[sj, sj] += block
            network[si, sj] -= block
            network[sj, si] -= block
root_mass = np.sqrt(np.repeat(ion_mass, 3))
dynamical = network/np.outer(root_mass, root_mass)


def polar_frequency_count(axis):
    """Number of distinct frequencies that carry charge along an axis."""
    vector = np.kron(ion_charge, np.eye(3)[axis])/root_mass
    squares, vectors = np.linalg.eigh(dynamical)
    weight = (vectors.T @ vector)**2
    chosen = squares[weight > 1e-9*weight.sum()]
    return 1 + int(np.sum(np.diff(chosen) > 1e-7*squares[-1]))


count_c, count_a = polar_frequency_count(2), polar_frequency_count(0)
assert count_c == 1 and count_a == 3
charge_z = np.kron(ion_charge, [0, 0, 1])
pattern = charge_z/root_mass
pattern /= np.linalg.norm(pattern)
curvature = pattern @ dynamical @ pattern
assert np.linalg.norm(dynamical @ pattern - curvature*pattern) < 1e-9


def direct_response(freq_cm):
    """Set the polar c mode to freq_cm, then balance forces in a unit field."""
    tuned = dynamical + ((freq_cm/TO_CM)**2 - curvature)*np.outer(
        pattern, pattern)
    k_tuned = tuned*np.outer(root_mass, root_mass)
    moved = np.linalg.pinv(k_tuned, rcond=1e-10) @ charge_z
    return COULOMB/volume*(charge_z @ moved), moved[2] - moved[8]


q_squared = born_ti**2*(2/mass_ti + 1/mass_o)


def lattice_c(freq_cm):
    return COULOMB*q_squared/(volume*(freq_cm/TO_CM)**2)


for trial in (freq_to, 2*freq_to):
    assert abs(direct_response(trial)[0]/lattice_c(trial) - 1) < 1e-7
eps_lat_c = lattice_c(freq_to)
eps_c = eps_inf_c + eps_lat_c
freq_lo = freq_to*np.sqrt(eps_c/eps_inf_c)
# Independent longitudinal check: add the field stiffness to the c mode.
w2_lo_c = (freq_to/TO_CM)**2 + COULOMB*q_squared/(volume*eps_inf_c)
assert abs(TO_CM*np.sqrt(w2_lo_c)/freq_lo - 1) < 1e-10

# Gate film and the effects left out of the harmonic bulk formula.
sheet_density, film_nm, k_sio2 = 1e13, 5.0, 3.9
displacement = const.e*sheet_density*1e4                 # C/m^2
field_film = displacement/(const.epsilon_0*eps_c)        # V/m
field_sio2 = displacement/(const.epsilon_0*k_sio2)
shift_per_field = direct_response(freq_to)[1]            # A per V/A
shift_nm = shift_per_field*field_film*1e-10*0.1
eot_film = film_nm*k_sio2/eps_c
eot_clamped = film_nm*k_sio2/eps_inf_c
layer_nm, centroid_nm, k_si = 0.5, 1.0, 11.7
eot_centroid = centroid_nm*k_sio2/k_si
eps_a = 90.0
upper_mean = (2*eps_a + eps_c)/3
lower_mean = 3/(2/eps_a + 1/eps_c)
hardening, warming = 4e-4, 100.0
eps_hot = eps_inf_c + lattice_c(freq_to*(1 + hardening*warming))
scale_nm = 0.01


def anharmonic_loss(field):
    """Percent loss of lattice response for force k*x*(1+(x/scale)^2)."""
    linear = shift_per_field*field*1e-10*0.1
    x = brentq(lambda s: s*(1 + (s/scale_nm)**2) - linear, 0, linear)
    return 100*(1 - x/linear)


barrier_layer, mass_layer, barrier_film = 3.0, 0.5, 0.1
kappa = np.sqrt(2*mass_layer*const.m_e*barrier_layer*const.e)/const.hbar
tunnel = np.exp(-2*kappa*layer_nm*1e-9)
thermal = np.exp(-barrier_film*const.e/(const.k*300))
break_film, break_sio2 = 1.0, 10.0                       # MV/cm, rough

print("CORE-SHELL CRYSTAL (round model parameters)")
print(f"cell volume {cell_volume:.0f} A^3; masses {masses} u")
print("mode: frequency cm^-1, qx^2 e^2/u, part of eps_xx")
for m in range(3, 9):
    part = COULOMB/cell_volume*mode_q[0, m]**2/w2[m]
    print(f"  {m-2}: {TO_CM*np.sqrt(w2[m]):.1f}, "
          f"{mode_q[0, m]**2:.4f}, {part:.4f}")
print(f"clamped-ion eps_xx: {eps_inf[0, 0]:.4f}")
print(f"lattice eps_xx, mode sum: {lattice[0, 0]:.4f}")
print(f"static eps_xx, mode formula: {eps_inf[0, 0]+lattice[0, 0]:.4f}")
print(f"static eps_xx, direct relaxation: {eps_direct[0, 0]:.4f}")
print(f"changed masses: {new_masses} u")
print(f"lowest mode then: {TO_CM*np.sqrt(w2_new[3]):.1f} cm^-1")
print(f"lattice eps_xx then: {lattice_new[0, 0]:.4f}")
print(f"product of (LO/TO)^2 along (1,2,2): {product_ratio:.4f}")
print(f"static/clamped eps along (1,2,2): {static_n/inf_n:.4f}")
print("RUTILE TiO2, c AXIS (rough typical inputs)")
print(f"a, c: {a_len/10:.3f}, {c_len/10:.3f} nm; O parameter {u:.3f}")
print(f"cell volume: {volume/1000:.5f} nm^3")
print(f"masses Ti, O: {mass_ti:.3f}, {mass_o:.3f} u")
print(f"Born charges Ti, O: {born_ti:.2f}, {-born_ti/2:.2f} e")
print(f"clamped-ion permittivity: {eps_inf_c:.1f}")
print(f"polar frequencies along c, a: {count_c}, {count_a}")
print(f"squared mode charge: {q_squared:.3f} e^2/u")
print(f"TO frequency: {freq_to:.0f} cm^-1")
print(f"lattice permittivity: {eps_lat_c:.1f}")
print(f"same at {2*freq_to:.0f} cm^-1: {lattice_c(2*freq_to):.1f}")
print(f"static permittivity: {eps_c:.1f}")
print(f"LO frequency: {freq_lo:.0f} cm^-1")
print("GATE FILM AND NEGLECTED EFFECTS (rough inputs)")
print(f"sheet density: {sheet_density:.0e} cm^-2")
print(f"charge density: {displacement*100:.3f} uC/cm2")
print(f"field in TiO2: {field_film*1e-8:.4f} MV/cm")
print(f"Ti-O sublattice shift: {shift_nm:.6f} nm")
print(f"film {film_nm:.0f} nm, SiO2 permittivity {k_sio2:.1f}")
print(f"film EOT: {eot_film:.3f} nm; ions clamped: {eot_clamped:.3f} nm")
print(f"SiO2 interlayer adds: {layer_nm:.2f} nm EOT")
print(f"Si permittivity {k_si:.1f}, centroid {centroid_nm:.1f} nm")
print(f"Si charge centroid adds: {eot_centroid:.3f} nm EOT")
print(f"total EOT: {eot_film+layer_nm+eot_centroid:.3f} nm")
print(f"a-axis permittivity, rough input: {eps_a:.0f}")
print(f"polycrystal bounds: {lower_mean:.1f} to {upper_mean:.1f}")
print(f"mode hardening input: {hardening:.1e} per K")
print(f"static permittivity at 400 K, from 300 K: {eps_hot:.1f}")
print(f"assumed anharmonic scale: {scale_nm:.3f} nm")
print(f"lattice loss at film field: {anharmonic_loss(field_film):.3f} %")
print(f"lattice loss at 1 MV/cm: {anharmonic_loss(1e8):.1f} %")
print(f"breakdown inputs TiO2, SiO2: {break_film:.0f}, "
      f"{break_sio2:.0f} MV/cm")
print(f"field in SiO2 interlayer: {field_sio2*1e-8:.2f} MV/cm")
print(f"SiO2 barrier {barrier_layer:.1f} eV, mass {mass_layer:.1f} m_e")
print(f"interlayer tunnelling factor: {tunnel:.1e}")
print(f"TiO2 barrier {barrier_film:.1f} eV, 300 K factor: {thermal:.3f}")
assert field_film*1e-8 < break_film and field_sio2*1e-8 < break_sio2
print("finished without a failed check")
```

It prints:

```
CORE-SHELL CRYSTAL (round model parameters)
cell volume 60 A^3; masses [48. 16. 16.] u
mode: frequency cm^-1, qx^2 e^2/u, part of eps_xx
  1: 234.5, 0.2338, 3.4869
  2: 244.7, 0.0129, 0.1763
  3: 268.2, 0.0317, 0.3618
  4: 378.5, 0.0073, 0.0418
  5: 389.9, 0.0481, 0.2592
  6: 440.7, 0.2449, 1.0343
clamped-ion eps_xx: 3.0426
lattice eps_xx, mode sum: 5.3603
static eps_xx, mode formula: 8.4029
static eps_xx, direct relaxation: 8.4029
changed masses: [90. 16. 24.] u
lowest mode then: 188.5 cm^-1
lattice eps_xx then: 5.3603
product of (LO/TO)^2 along (1,2,2): 2.7599
static/clamped eps along (1,2,2): 2.7599
RUTILE TiO2, c AXIS (rough typical inputs)
a, c: 0.459, 0.296 nm; O parameter 0.305
cell volume: 0.06236 nm^3
masses Ti, O: 47.867, 15.999 u
Born charges Ti, O: 7.50, -3.75 e
clamped-ion permittivity: 8.0
polar frequencies along c, a: 1, 3
squared mode charge: 5.866 e^2/u
TO frequency: 170 cm^-1
lattice permittivity: 160.2
same at 340 cm^-1: 40.0
static permittivity: 168.2
LO frequency: 779 cm^-1
GATE FILM AND NEGLECTED EFFECTS (rough inputs)
sheet density: 1e+13 cm^-2
charge density: 1.602 uC/cm2
field in TiO2: 0.1076 MV/cm
Ti-O sublattice shift: 0.000396 nm
film 5 nm, SiO2 permittivity 3.9
film EOT: 0.116 nm; ions clamped: 2.438 nm
SiO2 interlayer adds: 0.50 nm EOT
Si permittivity 11.7, centroid 1.0 nm
Si charge centroid adds: 0.333 nm EOT
total EOT: 0.949 nm
a-axis permittivity, rough input: 90
polycrystal bounds: 106.5 to 116.1
mode hardening input: 4.0e-04 per K
static permittivity at 400 K, from 300 K: 156.1
assumed anharmonic scale: 0.010 nm
lattice loss at film field: 0.156 %
lattice loss at 1 MV/cm: 9.9 %
breakdown inputs TiO2, SiO2: 1, 10 MV/cm
field in SiO2 interlayer: 4.64 MV/cm
SiO2 barrier 3.0 eV, mass 0.5 m_e
interlayer tunnelling factor: 1.9e-03
TiO2 barrier 0.1 eV, 300 K factor: 0.021
finished without a failed check
```
